# Surface bound charge and bulk formal polarisation: the interface theorem

## A case to see through

Stack rigid layers of point charges along $z$. Each surface cell of area $A$ carries $+e$ in layers at $z=lc$ and $-e$ in layers at $z=(l+\tfrac12)c$, with $l$ an integer. Let the top layer be negative. The charge per cell above a horizontal plane is then $-e$ if the plane lies just below a negative layer and $0$ if it lies just below a positive one. The two cases fill equal heights, so the average over plane positions is $-e/2$, and this is the macroscopic surface charge. The dipole of the bulk cell gives the same number:

$$P_z=\frac{(+e)(0)+(-e)(c/2)}{Ac}=-\frac{e}{2A}.$$

Remove the top layer. The surface charge becomes $+e/2A$, although the bulk has not changed. Choosing the negative layer at $-c/2$ as the cell's partner also gives $+e/2A$. The bulk thus fixes the surface charge up to whole charges per cell. For real electrons, whose density is spread out, the question is why the change is still whole.

## Setting and theorem

A crystal lies below a surface with outward normal $\mathbf n=\hat z$. Two lattice vectors lie in the surface and span the area $A$. The third, $\mathbf a_3$, has height $c$ and may be tilted. The bulk cell has volume $V=Ac$. Assume:

1. The electrons are in a mean-field (single-determinant) state with $n_b$ filled bands, counting spin. At each in-plane wave vector $\kappa$ the filled states define a projector $\Gamma_\kappa$; put $Q=1-\Gamma_\kappa$.
2. One Fermi level lies in a gap of both bulk and surface at every $\kappa$.
3. Cores have integer charges $Z_se$ at heights $z_s$, and $\sum_sZ_s=n_b$.
4. The macroscopic field inside is zero, and the Hamiltonian tends exponentially to the bulk one away from the surface. If $\sigma\neq0$, Gauss's law then requires an outside field $\sigma/\epsilon_0$, held by external plates.

Space is represented by a grid, as fine as desired, with finitely many points per cell. There $z$ is diagonal and the Hamiltonian $H$ has finite range. The half crystal is the limit of a thick slab, so that determinants over filled states are finite.

**Theorem.** With $z_j(\kappa)$ the Wannier centres along $z$, derived below, and $\langle\;\rangle$ the average over $\kappa$,

$$\sigma=\mathbf P\cdot\mathbf n\ \ \text{modulo}\ \frac eA,\qquad
\mathbf P\cdot\mathbf n=\frac eV\Big[\sum_sZ_sz_s-\sum_j\langle z_j\rangle\Big].$$

## What surface charge means

Let $\bar\rho(z)$ be the charge density averaged in the plane, and $\Sigma(z')=\int_{z'}^\infty\bar\rho\,dz$. Define $\sigma$ as the average of $\Sigma$ over $M$ layers deep inside, starting at $z_0$. Exchanging the two integrals gives

$$\sigma=\int w(z)\bar\rho(z)\,dz ,$$

where $w=0$ below $z_0$, $w=(z-z_0)/(Mc)$ in the ramp, and $w=1$ above it. Near the bottom of the slab $w=0$, so that surface does not contribute.

**Lemma 1.** $\sigma$ does not depend on $z_0$ or $M$.

*Proof.* $\Sigma(z')-\Sigma(z'+c)$ is the charge of one bulk period, which is zero. A periodic function has the same average over any whole number of periods. $\square$

The same holds at each $\kappa$ separately, because the filled bands put $n_b$ electrons in each bulk period at each $\kappa$. We may therefore study

$$q(\kappa)=\sum_{\rm cores}Z\,w-\operatorname{Tr}\Gamma_\kappa w,\qquad \frac{\sigma A}{e}=\langle q\rangle,$$

and let $M$ grow without changing $q$.

## Filled states are local

**Lemma 2.** $|\Gamma_\kappa(r,r')|\le Ce^{-\alpha|z-z'|}$ for some $\alpha>0$. At depth $d$, $\Gamma_\kappa$ differs from the bulk projector by an amount of order $e^{-2\alpha d}$.

*Proof.* Write $\Gamma=\oint\frac{dE}{2\pi i}G(E)$ with $G=(E-H)^{-1}$, on a contour around the filled levels at distance at least $g$ from the spectrum. The operator $H_\alpha=e^{\alpha z}He^{-\alpha z}$ has elements $H(r,r')e^{\alpha(z-z')}$. Since $H$ has finite range, $\|H_\alpha-H\|$ is of order $\alpha$. For small $\alpha$ it is below $g/2$, so $\|(E-H_\alpha)^{-1}\|\le2/g$. This inverse is $e^{\alpha z}Ge^{-\alpha z}$, hence $|G(r,r')|\le(2/g)e^{-\alpha(z-z')}$. The opposite sign of $\alpha$ gives the other direction. For the second claim use $G-G_b=G(H-H_b)G_b$, where $b$ marks the bulk: the path from depth $d$ to the surface is travelled twice. (An exponential tail of $H-H_b$ is absorbed by taking $\alpha$ small enough.) $\square$

## Where the integer comes from

Let $e_t=\exp(2\pi itw)$ and $U=e_1$. At the surface $w=1$ and $U=1$: the surface is invisible to $U$.

**Lemma 3.** On the filled space, with $\Omega=\operatorname{Tr}\Gamma wQw=O(1/M)$,

$$\det(\Gamma U\Gamma)=\exp\!\big(2\pi i\operatorname{Tr}\Gamma w\big)\,[1+O(1/M)].$$

*Proof.* From $\Gamma^2=\Gamma$ we have $\Gamma(r,r)=\sum_{r'}|\Gamma(r,r')|^2$. Therefore

$$\Omega=\operatorname{Tr}\Gamma w^2-\operatorname{Tr}\Gamma w\Gamma w=\tfrac12\sum_{r,r'}|\Gamma(r,r')|^2\,[w(z)-w(z')]^2 .$$

The bracket is at most $(z-z')^2/(Mc)^2$, and about $M$ layers contribute, so $\Omega=O(1/M)$. In the same way

$$\operatorname{Tr}(\Gamma e_tQ)(\Gamma e_tQ)^\dagger=\tfrac12\sum|\Gamma(r,r')|^2|e_t(z)-e_t(z')|^2\le4\pi^2t^2\Omega .$$

Let $D(t)=\det(\Gamma e_t\Gamma)$, so $D(0)=1$. Differentiate $\ln D$ and insert $\Gamma+Q=1$ between $e_t$ and $w$:

$$\frac{d\ln D}{dt}=2\pi i\operatorname{Tr}\Gamma w+2\pi i\operatorname{Tr}\big[(\Gamma e_t\Gamma)^{-1}(\Gamma e_tQ)(Qw\Gamma)\big].$$

The inverse is bounded, because $(\Gamma e_t\Gamma)(\Gamma e_t\Gamma)^\dagger=\Gamma-(\Gamma e_tQ)(\Gamma e_tQ)^\dagger\ge(1-4\pi^2t^2\Omega)\Gamma$. The Cauchy–Schwarz inequality bounds the last term by $4\pi^2t\,\Omega/\sqrt{1-4\pi^2\Omega}$. Integrate from 0 to 1:

$$\big|\ln D(1)-2\pi i\operatorname{Tr}\Gamma w\big|\le\frac{2\pi^2\Omega}{\sqrt{1-4\pi^2\Omega}}\qquad(4\pi^2\Omega<1).\ \square$$

To leading order the correction is real. Over the range of $\Gamma$, $e_t(z')\approx e_t(z)[1+2\pi it(w(z')-w(z))]$, and the slow factor $e_t(z)$ cancels against the inverse. The last term becomes $(2\pi i)^2t\,\Omega$, which integrates to $-2\pi^2\Omega$. Thus $|\det|\approx e^{-2\pi^2\Omega}$, and the phase is more accurate than the bound requires.

**Lemma 4.** Let $S$ be the ramp region and $\Gamma_{SS}$ the block of $\Gamma$ inside it. Then $\det(\Gamma U\Gamma)=\det_S[1+(U-1)\Gamma_{SS}]$.

*Proof.* Let the columns of $B$ be the filled states, so $B^\dagger B=1$ and $BB^\dagger=\Gamma$. Then $\det(B^\dagger UB)=\det(1+B^\dagger(U-1)B)$. Since $U-1$ vanishes outside $S$, the identity $\det(1+XY)=\det(1+YX)$ gives the claim. $\square$

By Lemma 2, $\Gamma_{SS}$ is the bulk block up to exponentially small terms. To see that small changes of $\Gamma_{SS}$ change the determinant little, we need $X=1+(U-1)\Gamma_{SS}$ to have a bounded inverse. In the full space, $1+(U-1)\Gamma$ sends a filled vector $f$ to $Uf$ and leaves empty ones alone. Its blocks are $\Gamma U\Gamma$, $QU\Gamma$, $0$ and $1$, so its inverse is bounded. Divided into $S$ and the rest, the same operator is block triangular with $X$ in one corner, so $X^{-1}$ is bounded too.

Lemmas 3 and 4 show that the bulk determines $\operatorname{Tr}\Gamma_\kappa w$ modulo 1. It remains to find its value.

## The bulk value

Close $M$ bulk cells into a ring. Its projector is the periodic sum $\Gamma_{\rm ring}(r,r')=\sum_m\Gamma_b(r,r'+mM\mathbf a_3)$. The terms $m\ne0$ that are not exponentially small join points near opposite ends of $S$. There $|U-1|$ is at most $2\pi$ times the distance to the nearer end divided by $Mc$. The elements of $(U-1)(\Gamma_b-\Gamma_{\rm ring})$ therefore have an absolute sum of order $1/M$, and the relative change of the determinant is at most of this order.

Ring states satisfy $\psi_{n\theta}(r+\mathbf a_3)=e^{i\theta}\psi_{n\theta}(r)$ with $\theta_j=2\pi j/M$. Put $u_{n\theta}=e^{-i\theta z/c}\psi_{n\theta}$ and $\delta=2\pi/M$. The operator $U=e^{2\pi i(z-z_0)/(Mc)}$ raises $\theta$ by $\delta$. Its nonzero blocks are $e^{-2\pi iz_0/(Mc)}S(\theta_j)$, with $S_{mn}(\theta)=\langle u_{m,\theta+\delta}|u_{n\theta}\rangle$. Bringing the $M$ cyclically displaced blocks to the diagonal moves $n_b$ columns past $(M-1)n_b$ others. The sign is $(-1)^{n_b^2(M-1)}=(-1)^{n_b(M-1)}$, so

$$\det{}_{\rm ring}=(-1)^{n_b(M-1)}e^{-2\pi in_bz_0/c}\prod_j\det S(\theta_j).$$

Take $\psi_{n\theta}$ smooth and periodic in $\theta$. Normalisation gives $\langle\partial_\theta u_n|u_n\rangle=-\langle u_n|\partial_\theta u_n\rangle$, so $\ln\det S=i\delta\sum_ni\langle u_n|\partial_\theta u_n\rangle+O(\delta^2)$. The $M$ factors multiply to $e^{i\varphi}[1+O(1/M)]$ with the Berry phase

$$\varphi(\kappa)=\int_0^{2\pi}\sum_ni\langle u_{n\theta}|\partial_\theta u_{n\theta}\rangle\,d\theta .$$

This is a position. Let $W_n=\int\frac{d\theta}{2\pi}\psi_{n\theta}$ be a Wannier function. Differentiating $\psi=e^{i\theta z/c}u$ gives $z\psi=-ic\,\partial_\theta\psi+ic\,e^{i\theta z/c}\partial_\theta u$. The first term integrates to zero over a period, so $\langle W_n|z|W_n\rangle=\frac c{2\pi}\int i\langle u_n|\partial_\theta u_n\rangle d\theta$, and $\sum_jz_j(\kappa)=c\,\varphi(\kappa)/2\pi$.

Comparing phases with Lemma 3, for some integer $m(\kappa)$,

$$\operatorname{Tr}\Gamma_\kappa w=\frac1c\sum_jz_j(\kappa)-\frac{n_bz_0}c+\frac{n_b(M-1)}2+m(\kappa)+O(1/M).$$

## End of the proof

Choose each core's representative with $z_0\le z_s<z_0+c$; another choice changes $Z_sz_s/c$ by an integer. Its copies in the ramp contribute

$$Z_s\sum_{l=0}^{M-1}\frac{z_s-z_0+lc}{Mc}=Z_s\Big[\frac{z_s-z_0}c+\frac{M-1}2\Big],$$

and those above contribute the integer $Z_s$ each. Subtract the electrons. Because $\sum_sZ_s=n_b$, the terms in $z_0$ and $(M-1)/2$ cancel. As $q$ does not depend on $M$, let $M\to\infty$:

$$q(\kappa)=\frac1c\Big[\sum_sZ_sz_s-\sum_jz_j(\kappa)\Big]+m'(\kappa),\qquad m'\ \text{an integer}.$$

By the gap, $\Gamma_\kappa$ is continuous and $q(\kappa)$ is continuous and periodic. The equation therefore supplies a continuous, periodic branch of $\sum_jz_j(\kappa)$. On it $m'$ is continuous and integer, hence constant. Averaging over $\kappa$ and multiplying by $e/A$ gives the theorem. $\square$

The existence of the branch has a physical meaning. If $\varphi$ wound by a multiple of $2\pi$ across the surface Brillouin zone (a nonzero Chern number), no surface of this orientation could be insulating.

## Consequences and limits

**Interfaces.** Let $\mathbf n$ point from insulator 1 to insulator 2, with a common cell $A$ and a gapped interface. Let $w$ rise in 1 and fall in 2. The two ramp regions are far apart, so the determinant of Lemma 4 factorises up to exponentially small terms. The falling ramp reverses the phase. By Gauss's law a bare interface with $\sigma\neq0$ cannot have zero field on both sides, so each $\mathbf P$ is taken at the field present in its crystal (see "Interior field" below). If each bulk has a continuous branch of $\varphi$, then

$$\sigma=(\mathbf P_1-\mathbf P_2)\cdot\mathbf n\quad\text{modulo}\ e/A .$$

**Reconstruction.** If the surface repeats only over $N$ bulk cells, the theorem applies with area $NA$, and the quantum is $e/(NA)$.

**Spin pairs.** Filling a spin-degenerate surface band adds two electrons per cell and changes $\sigma$ by $-2e/A$.

**Metallic surfaces.** A partly filled surface band makes $\Gamma_\kappa$ jump, so $m'$ takes different values across the zone and its average need not be whole.

**Interior field.** After Lemma 2 the proof uses a projector that is local, continuous in $\kappa$ and periodic in the bulk, not the energies. It therefore covers a field-polarised state with these properties, with $\mathbf P$ taken at the actual field.

**Correlation.** States with fractionalised charge lie outside assumption 1.

## Numerical surfaces

Take one cation orbital at height 0 and one anion orbital at $0.54c$, with core charges $+1$ and $+1$ and two electrons per cell. The levels are $\pm3.25$ eV. The anion couples to the cation below by $1.6$ eV, to the one above by $0.9$ eV, and to that one's neighbour along $x$ by $0.4$ eV. In-plane motion adds $-2p(\cos\theta_x+\cos\theta_y)$, where $\theta_x,\theta_y$ are the phases per cell and $p=0.15$ eV (cation) or $-0.10$ eV (anion).

At $(\theta_x,\theta_y)=(0.7,1.9)$, ramps of 16, 32 and 64 layers give phase errors of $1.0\times10^{-4}$, $2.7\times10^{-5}$ and $6.8\times10^{-6}$ of a turn in Lemma 3. They fall nearly fourfold per doubling, faster than the bound. At 16 layers the modulus is $0.9763$, against $0.9762$ from $e^{-2\pi^2\Omega}$.

The Berry phase, on an $8\times8$ mesh of $\kappa$, gives $\mathbf P\cdot\mathbf n=-0.5046\,e/A$. Diagonalised slabs of 28 cells on the same mesh give:

| Top surface | $\sigma$ in $e/A$ | $\sigma-\mathbf P\cdot\mathbf n$ |
|---|---:|---:|
| anion layer | $-0.5046$ | $0$ |
| cation layer | $0.4954$ | $1$ |
| cation layer, surface band filled | $-1.5046$ | $-1$ |
| half of the cations missing | $-0.0046$ | $1/2$ |

The last surface repeats over two cells, which permits the half. When the top cation level is lowered by 3.6 eV, the Fermi level cuts the surface band and $\sigma-\mathbf P\cdot\mathbf n$ lies $0.25\,e/A$ from the nearest integer multiple of $e/A$ on this mesh.

## A polar oxide film

Now make the film symmetric: anion at $c/2$, both vertical couplings $1.1$ eV, no slanted one. In formal ionic charges, which ignore the mixing of the orbitals, its layers alternate between $+e$ and $-e$, as in LaAlO$_3$. The host has formally neutral layers, as in SrTiO$_3$: core charges 0 and 2, levels $2.4$ and $-2.6$ eV, the same couplings. Both cells measure $0.38$ nm. These are model parameters in the rough regime of the two oxides, not an ab initio calculation.

The charge quantum is $e/A=1.602\times10^{-19}\,{\rm C}/(0.38\times10^{-9}\,{\rm m})^2=110.95\ \mu{\rm C/cm^2}$. At zero field the polarisations are $-\tfrac12e/A$ and 0, and the diagonalised interface has $\sigma=-\tfrac12e/A$. Its magnitude is $55.5\ \mu{\rm C/cm^2}$, or $3.46\times10^{14}$ electron charges per cm$^2$. Free carriers of that density, here holes, would compensate it. The film's free cation surface carries $+\tfrac12e/A$ and needs its own compensation. Removing half of the cations gives $\tfrac12-\tfrac12=0$ there, but leaves the interface charge in place.

Without compensation, and with no field outside, the displacement $P_0+\epsilon_0\epsilon_rE$ vanishes, where $P_0$ is the zero-field polarisation. For a rough $\epsilon_r=25$,

$$|E|=\frac{0.5548\ {\rm C/m^2}}{25\,\epsilon_0}\approx2.5\ {\rm V/nm}=25\ {\rm MV/cm}.$$

The polarisation at this field is $P_0+\epsilon_0(\epsilon_r-1)E=P_0/25$, about $2.2\ \mu{\rm C/cm^2}$ in magnitude. That, not $55.5$, is the total bound charge of the isolated film's surface.

The direction of the field decides which bands meet. In the case above the interface is negative and the free cation surface positive, so electron energies fall towards the free surface. There the film's conduction bottom, $3.25-0.60=2.65$ eV before the shift, approaches the host's valence top at $-2.60+0.40=-2.20$ eV. The gap to close is $4.85$ eV.

With the opposite termination, a cation layer at the interface and an anion layer at the free surface, $\sigma=+\tfrac12e/A$ and the field has the same size but the opposite direction. Electron energies then rise towards the free surface. The film's valence top, $-3.25+0.40=-2.85$ eV before the shift, approaches the host's conduction bottom at $2.40-0.60=1.80$ eV. The gap to close is $4.65$ eV. With these bulk band edges, the potential drop at $2.5$ V/nm closes either gap at a thickness of about $1.9$ nm, or five layers. This is a slight underestimate: the strong field squeezes the band-edge states into the outermost layers, which widens the gap, and, unless the drop is counted from the nearest host layer, the outermost layer does not feel all of it. In this model a sixth layer is needed, wherever between the adjoining film and host layers the drop starts. Beyond it, assumption 2 fails and charge can transfer.

Beside the real pair, the host gap of $4.0$ eV is too wide: that of SrTiO$_3$ is a little above 3 eV. If the valence edges nearly align, the gap to close for the opposite termination is also about 3 eV, and its thickness falls by about a third. Real interfaces may also hold vacancies, adsorbates or mixed cations, which break the assumption of an uncompensated film; full compensation removes the whole 25 MV/cm. That field is five times a rough breakdown field of 5 MV/cm, so a linear $\epsilon_r$ is itself a coarse estimate.

The other neglected effects are smaller, as long as the gap between host and free surface is still wide. Interband tunnelling, from the model's evanescent states at $\kappa=0$, has a factor of $3\times10^{-9}$, and it needs a drop of the full $5.5$ eV film gap, hence a thicker film than $1.9$ nm. The model's purely electronic response, scaled linearly to 25 MV/cm, is $0.76\ \mu{\rm C/cm^2}$, or $1.4\%$ of $55.5$; the rest of the response is carried by the assumed $\epsilon_r$. This small share belongs to the model: it amounts to an electronic permittivity of only about $1.3$, well below that of a real oxide. The thermal factor $e^{-E_g/2kT}$ at 300 K, with $E_g$ the film gap, is $6\times10^{-47}$. It covers excitation within the film only. Transfer between host and free surface is governed by the gap still open between them. At five layers this is between about $0.1$ and $0.75$ eV, depending on the termination and on where the drop starts, so thermal transfer is not negligible near the critical thickness. A rough expansion of $10^{-5}$ per K lowers $e/A$ by $0.2\%$ per 100 K. The numerical output follows.

## Calculated quantities

```
cell edge and layer repeat: 0.38 nm
film eA, eB, t1=t2: 3.25 -3.25 1.1 eV
polar eA, eB, t1, t2, t3: 3.25 -3.25 1.6 0.9 0.4 eV
polar crystal anion height: 0.54 c
host eA, eB, t1=t2: 2.4 -2.6 1.1 eV
in-plane hopping A, B: 0.15 -0.1 eV
in-plane mesh 8 x 8; slab cells 28
charge quantum e/A: 110.95 uC/cm2
ramp 16 layers: phase error/2pi 1.02e-04, ring-slab rel. diff. 5.64e-04
   |det| 0.97629, exp(-2 pi^2 Omega) 0.97622
ramp 32 layers: phase error/2pi 2.66e-05, ring-slab rel. diff. 1.41e-04
   |det| 0.98791, exp(-2 pi^2 Omega) 0.98790
ramp 64 layers: phase error/2pi 6.78e-06, ring-slab rel. diff. 3.53e-05
   |det| 0.99390, exp(-2 pi^2 Omega) 0.99390
polar crystal P.n from Berry phase: -0.50458 e/A = -55.99 uC/cm2
polar, anion-terminated: sigma -0.50458 e/A, integer 0
polar, cation-terminated: sigma 0.49542 e/A, integer 1
polar, cation-term., band filled: sigma -1.50458 e/A, integer -1
polar, half cations missing: sigma -0.00458 e/A
metallic surface: top-level shift -3.6 eV,
   distance of sigma-P.n from an integer 0.250 e/A (this mesh)
film P.n: -0.50000 e/A; host P.n: -0.00000 e/A
film sigma, anion-terminated: -0.50000 e/A
film sigma, cation-terminated: 0.50000 e/A
film sigma, half cations missing: 0.00000 e/A (magnitude)
film-host interface sigma: -0.50000 e/A
polar-host interface sigma: -0.50458 e/A
film-host |sigma|: 55.48 uC/cm2
compensating carriers: 3.463e+14 per cm2
film gap: 5.500 eV; host gap: 4.000 eV
film valence top to host conduction bottom: 4.650 eV
rough relative permittivity: 25
field in uncompensated film: 25.06 MV/cm
thickness where drop reaches transfer gap: 1.86 nm
   the same in layers: 4.88
rough breakdown field: 5 MV/cm; field/breakdown 5.0
interband tunnelling exponent at film field: 19.7
   tunnelling factor exp(-exponent): 2.7e-09
electronic polarisation induced by 1 MV/cm: 0.0303 uC/cm2
   scaled linearly to film field: 0.76 uC/cm2
thermal factor exp(-gap/2kT) at 300 K: 6.3e-47
rough expansion 1e-05 per K: e/A change per 100 K -0.20 %
```
